# Flux Conservation and Evanescent Beams in Layer KKR Electron Transmission: a numerical check

```python
# Result under test (Hartree units). A 2D-periodic layer has beam amplitudes
# b = S a (a incoming, b outgoing; ordering: left beams, right beams), with
# K_g = kpar+g, k_g = sqrt(q^2-K_g^2), real (p) or i*kappa (e), E = q^2/2.
# For a real potential  S^+ Kp S = Kp - i(kap S - S^+ kap), Kp=diag Re k,
# kap=diag Im k. Only the pp block of |k|^(1/2) S |k|^(-1/2) is unitary.
# Stacking needs e beams; dropping them keeps unitarity but causes
# an error, which for two identical unshifted layers of model 1 falls roughly
# as exp(-kappa_min d) at large d. Model 1: square lattice (side a, area A) of s-wave
# scatterers, 1/f = q cot(delta)-iq, G = Bloch sum of e^{iqr}/r, D = G without
# self term, tau = 1/(1/f-D). Model 2: smooth corrugated slab, collocation.
import numpy as np
from scipy.special import erfc
from scipy.constants import physical_constants as pc
from numpy.polynomial import chebyshev as ch

a = 5.0; A = a*a; g0 = 2*np.pi/a
E = 0.5; q = np.sqrt(2*E); kpar = np.array([0.4, 0.1]); delta = 1.2; d = 3.0
dag = lambda M: M.conj().T
nrm = lambda M: np.linalg.norm(M, 2)

def grid(n):
    m = np.arange(-n, n+1)
    return np.array([(i, j) for i in m for j in m])

def beams(qq, n):
    lab = grid(n); K = kpar + g0*lab
    o = np.argsort((K**2).sum(1), kind="stable")
    return lab[o], K[o], np.sqrt(qq*qq - (K[o]**2).sum(1) + 0j)

CELLS = grid(5)
def ewald(rho, z, qq, eta=np.sqrt(np.pi)/a, remove_self=False):
    K = kpar + g0*CELLS
    gam = -1j*np.sqrt(qq*qq - (K**2).sum(1) + 0j)
    spec = np.pi/A*np.sum(np.exp(1j*(K@rho))/gam*(
        np.exp(gam*z)*erfc(gam/(2*eta)+z*eta) + np.exp(-gam*z)*erfc(gam/(2*eta)-z*eta)))
    R = a*CELLS; r = np.sqrt(((rho-R)**2).sum(1) + z*z); b = 1j*qq/(2*eta)
    extra = 0
    if remove_self:
        R = R[r > 0]; r = r[r > 0]
        extra = -1j*qq*erfc(-b) - 2*eta/np.sqrt(np.pi)*np.exp(-b*b)
    spat = 0.5*np.sum(np.exp(1j*(R@kpar))/r*(
        np.exp(1j*qq*r)*erfc(r*eta+b) + np.exp(-1j*qq*r)*erfc(r*eta-b)))
    return spec + spat + extra

def direct(rho, z, qq):
    R = a*grid(26); r = np.sqrt(((rho-R)**2).sum(1) + z*z); ok = r > 0
    return np.sum(np.exp(1j*(R[ok]@kpar) + 1j*qq*r[ok])/r[ok])

def layer(K, k, tau, s):
    w = 2j*np.pi*tau/A*np.outer(np.exp(-1j*(K@s))/k, np.exp(1j*(K@s)))
    I = np.eye(len(k))
    return np.block([[w, I+w], [I+w, w]])

def split(S):
    n = len(S)//2
    return S[:n, :n], S[:n, n:], S[n:, :n], S[n:, n:]

def stack(S1, S2, k, gap):
    r1, u1, t1, p1 = split(S1); r2, u2, t2, p2 = split(S2)
    X = np.diag(np.exp(1j*k*gap)); I = np.eye(len(k))
    F = np.linalg.solve(I - p1@X@r2@X, t1); B = np.linalg.solve(I - r2@X@p1@X, u2)
    return np.block([[r1 + u1@X@r2@X@F, u1@X@B], [t2@X@F, p2 + t2@X@p1@X@B]])

def kkr_parts(K, k, s, gap):
    x = np.exp(1j*k*gap); ph = np.exp(1j*(K@s)); one = np.ones(len(k))
    inn = np.array([np.r_[one, x], np.r_[ph*x, ph]])
    out = (2j*np.pi/A*np.array([np.r_[one, x], np.r_[x/ph, 1/ph]])/np.r_[k, k]).T
    Z = np.zeros((len(k), len(k)))
    return inn, out, np.block([[Z, np.diag(x)], [np.diag(x), Z]])

def sub(S, idx):
    idx = np.asarray(idx); j = np.r_[idx, len(S)//2 + idx]
    return S[np.ix_(j, j)]

def fluxnorm(S, k):
    w = np.sqrt(abs(np.r_[k, k]))
    return w[:, None]*S/w[None, :]

def identity_defect(S, k):
    kk = np.r_[k, k]; Kp = np.diag(kk.real); Ke = np.diag(kk.imag)
    return nrm(dag(S)@Kp@S - Kp + 1j*(Ke@S - dag(S)@Ke))
udef = lambda S: nrm(dag(S)@S - np.eye(len(S)))
zero = np.zeros(2)

# lattice sums
lab, K, k = beams(q, 8); npr = int((k.imag == 0).sum()); P = range(npr)
qc = 1.0 + 0.3j; rho0 = np.array([1.1, -0.7])
assert abs(ewald(zero, 0.0, qc, remove_self=True) - direct(zero, 0.0, qc)) < 1e-10
assert abs(ewald(rho0, 1.3, qc) - direct(rho0, 1.3, qc)) < 1e-10
D = ewald(zero, 0.0, q, remove_self=True)
assert abs(D - ewald(zero, 0.0, q, eta=0.5, remove_self=True)) < 1e-10
series = 2j*np.pi/A*np.sum(np.exp(1j*(K@rho0) + 1j*k*3.0)/k)
assert abs(series - ewald(rho0, 3.0, q)) < 1e-10
opensum = 2*np.pi/A*np.sum(1/k[:npr].real)
assert abs(D.imag - (opensum - q)) < 1e-10
tau = 1/(q/np.tan(delta) - 1j*q - D)
print(f"a={a} bohr, A={A} bohr^2, d={d} bohr, delta={delta} rad, kpar={kpar} 1/bohr")
print(f"E={E} Ha = {E*pc['Hartree energy in eV'][0]:.3f} eV, q={q:.4f}, 2pi/a={g0:.4f} 1/bohr")
for i in range(7):
    print(f"beam {tuple(int(v) for v in lab[i])}: k={k[i]:.4f} 1/bohr, |exp(ikd)|={abs(np.exp(1j*k[i]*d)):.4f}")
print(f"D={D:.5f} 1/bohr, q cot(delta)={q/np.tan(delta):.5f} 1/bohr")
print(f"(2pi/A) sum_p 1/k={opensum:.5f} 1/bohr, tau={tau:.5f} bohr, |tau|={abs(tau):.5f} bohr")

# single layer
S1 = layer(K, k, tau, zero); Spp = sub(S1, P); U = fluxnorm(Spp, k[:npr])
assert npr == 2 and udef(U) < 1e-10 and udef(Spp) > 0.02
for i in P:
    print(f"incident beam {i}: raw |r_0i|^2={abs(Spp[0,i])**2:.5f} |r_1i|^2={abs(Spp[1,i])**2:.5f}"
          f" |t_0i|^2={abs(Spp[2,i])**2:.5f} |t_1i|^2={abs(Spp[3,i])**2:.5f}")
    print(f"  column sum raw={np.sum(abs(Spp[:,i])**2):.5f}, flux-weighted={np.sum(abs(U[:,i])**2):.10f}")
print(f"|S+S-1| pp raw={udef(Spp):.4f}, pp flux-normalized={udef(U):.1e}")
for n in (3, 7, 21):
    Sn = sub(S1, range(n)); full = udef(fluxnorm(Sn, k[:n]))
    assert identity_defect(Sn, k[:n]) < 1e-9 and full > 0.02
    print(f"{n} beams: |S+S-1| normalized full={full:.4f}, identity defect={identity_defect(Sn,k[:n]):.1e}")
ql = np.sqrt(0.4); _, Kl, kl = beams(ql, 2)
taul = 1/(ql/np.tan(delta) - 1j*ql - ewald(zero, 0.0, ql, remove_self=True))
one_open = udef(sub(layer(Kl, kl, taul, zero), [0]))
assert (kl.imag == 0).sum() == 1 and one_open < 1e-10
print(f"E={ql*ql/2:.1f} Ha, one open beam: raw |S+S-1|={one_open:.1e}")

# current from the real-space field by cell quadrature
def current(i, z, h=1e-4, m=12):
    psi = lambda r, zz: np.exp(1j*(K[i]@r) + 1j*k[i]*zz) + tau*ewald(r, zz, q)
    tot = 0.0
    for x in np.arange(m)*a/m:
        for y in np.arange(m)*a/m:
            r = np.array([x, y])
            tot += (np.conj(psi(r, z))*(psi(r, z+h) - psi(r, z-h))/(2*h)).imag
    return tot/m**2
r1, u1, t1, p1 = split(S1)
for i in (0, 2):
    jL, jR = current(i, -2.0), current(i, 2.0)
    fL = k[i].real - np.sum(k.real*abs(r1[:, i])**2) + 2*k[i].imag*r1[i, i].imag
    fR = np.sum(k.real*abs(t1[:, i])**2)
    assert abs(jL-fL) < 1e-6 and abs(jR-fR) < 1e-6 and abs(jL-jR) < 1e-6
    print(f"unit incident beam {i}: quadrature jL={jL:.6f}, jR={jR:.6f}, beam formula={fR:.6f} a.u.")
print(f"evanescent incidence: 2 kappa Im r_ee={2*k[2].imag*r1[2,2].imag:.6f} a.u.")

# bilayer: beam stacking against direct KKR with Ewald interlayer sums
for s, gap in ((np.array([1.0, 0.5]), 3.5), (zero, d)):
    inn, out, free = kkr_parts(K[:21], k[:21], s, gap)
    M = np.array([[1/tau, -ewald(-s, -gap, q)], [-ewald(s, gap, q), 1/tau]])
    Sk = free + out@np.linalg.inv(M)@inn
    Sb = stack(S1, layer(K, k, tau, s), k, gap)
    assert nrm(sub(Sb, range(21)) - Sk) < 1e-9 and identity_defect(Sk, k[:21]) < 1e-9
Uex = fluxnorm(sub(Sk, P), k[:npr]); cond = lambda V: np.sum(abs(V[npr:, :npr])**2)
G12 = ewald(zero, d, q); Gp = 2j*np.pi/A*np.sum(np.exp(1j*k[:npr]*d)/k[:npr])
print(f"G12={G12:.5f}, open part={Gp:.5f}, evanescent part={(G12-Gp).real:.5f} 1/bohr")
print(f"bilayer direct KKR: Tr t+t={cond(Uex):.8f}, T(beam 0)={np.sum(abs(Uex[npr:,0])**2):.6f}")
errs = []
for n in (2, 3, 5, 7, 13, 29, 60):
    Sn = sub(S1, range(n)); St = stack(Sn, Sn, k[:n], d); Un = fluxnorm(sub(St, P), k[:npr])
    errs.append(nrm(Un - Uex))
    assert udef(Un) < 1e-10 and identity_defect(St, k[:n]) < 1e-9
    print(f"N={n}: Tr t+t={cond(Un):.8f}, T0={np.sum(abs(Un[npr:,0])**2):.6f}, |dS|={errs[-1]:.1e},"
          f" |U+U-1|={udef(Un):.0e}, next exp(-kappa d)={np.exp(-k[n].imag*d):.1e}")
assert errs[0] > 5e-3 and errs[-1] < 1e-5
X = np.diag(np.exp(1j*k*d))
fw = np.linalg.solve(np.eye(len(k)) - p1@X@r1@X, t1[:, 0]); bw = X@r1@X@fw
jp = np.sum(k.real*(abs(fw)**2 - abs(bw)**2)); je = np.sum(2*k.imag*(fw.conj()*bw).imag)
jt = k[0].real*np.sum(abs(Uex[npr:, 0])**2)
assert abs(jp + je - jt) < 1e-9
print(f"gap current, beam 0 in: open={jp:.6f}, evanescent={je:.6f}, transmitted={jt:.6f} a.u.")

# decay law of the error of open-beam stacking
S30 = sub(S1, range(30))
dS = lambda gap: sub(stack(S30, S30, k[:30], gap), P) - stack(Spp, Spp, k[:npr], gap)
gap = 20.0; kap = k[npr].imag
inn, out, free = kkr_parts(K[:npr], k[:npr], zero, gap)
Go = 2j*np.pi/A*np.sum(np.exp(1j*k[:npr]*gap)/k[:npr])
Mi = np.linalg.inv(np.array([[1/tau, -Go], [-Go, 1/tau]]))
pred = 2*np.pi/(A*kap)*np.exp(-kap*gap)*out@Mi@np.array([[0, 1], [1, 0]])@Mi@inn
assert nrm(dS(gap) - pred) < 0.02*nrm(pred)   # next beams: relative exp(-(k2-k1)d)
gs = np.linspace(8, 28, 161)
slope = np.polyfit(gs, np.log([nrm(dS(x)) for x in gs]), 1)[0]
assert abs(-slope/kap - 1) < 0.1              # prefactor oscillates with the gap
print(f"d={gap} bohr: |dS| raw pp={nrm(dS(gap)):.4e}, leading formula={nrm(pred):.4e}")
print(f"fitted decay rate (d=8..28 bohr)={-slope:.4f}, kappa_min={kap:.4f} 1/bohr")

# smooth corrugated slab, Chebyshev collocation with radiation boundary rows
E2 = 1.0; ms = np.array([0, -1, 1, -2, 2, -3, 3]); nc = len(ms)
Kx = 0.4 + g0*ms; kc = np.sqrt(2*E2 - Kx**2 + 0j); dm = ms[:, None] - ms[None, :]
cosm = lambda m, ph: 0.5*((dm == m)*np.exp(-1j*ph) + (dm == -m)*np.exp(1j*ph))
V1 = -1.0*np.eye(nc) - 1.5*cosm(1, 0.0)
V2 = -0.8*np.eye(nc) - 1.2*cosm(1, 0.7) - 0.5*cosm(2, 0.0)
prof = lambda z, c: np.exp(-((z-c)/0.4)**2)
def slab(z0, z1, W0=0.0, N=80):
    j = np.arange(N+1); x = np.cos(np.pi*j/N)
    c = np.where((j == 0) | (j == N), 2.0, 1.0)*(-1.0)**j
    Dm = np.outer(c, 1/c)/(x[:, None] - x[None, :] + np.eye(N+1))
    Dm = (Dm - np.diag(Dm.sum(1)))*2/(z1-z0); z = z0 + (x+1)*(z1-z0)/2
    I = np.eye(nc); L = np.kron(Dm@Dm, I).astype(complex); D1 = np.kron(Dm, I)
    W = W0*prof(z, 4.5)
    for i in j:
        sl = slice(i*nc, (i+1)*nc)
        L[sl, sl] -= 2*(prof(z[i], 1.5)*V1 + prof(z[i], 4.5)*V2 - 1j*W[i]*I) - np.diag(kc**2)
    L[:nc] = D1[:nc]; L[:nc, :nc] -= 1j*np.diag(kc)
    L[-nc:] = D1[-nc:]; L[-nc:, -nc:] += 1j*np.diag(kc)
    rhs = np.zeros((len(L), 2*nc), complex)
    rhs[-nc:, :nc] = 2j*np.diag(kc); rhs[:nc, nc:] = -2j*np.diag(kc)
    psi = np.linalg.solve(L, rhs)
    S = np.vstack([psi[-nc:], psi[:nc]]) - np.eye(2*nc)
    dens = W*(abs(psi[:, 0].reshape(N+1, nc))**2).sum(1)
    F = ch.chebint(ch.chebfit(x, dens, N))
    return S, 2*(ch.chebval(1, F) - ch.chebval(-1, F))*(z1-z0)/2
Sa, Sb2, Sw = slab(0, 3)[0], slab(3, 6)[0], slab(0, 6)[0]
for S in (Sa, Sb2, Sw):
    assert identity_defect(S, kc) < 1e-7 and udef(fluxnorm(sub(S, P), kc[:2])) < 1e-7
    assert udef(sub(S, P)) > 1e-3
e_all = nrm(stack(Sa, Sb2, kc, 0.0) - Sw)
So = stack(sub(Sa, P), sub(Sb2, P), kc[:2], 0.0); e_open = nrm(So - sub(Sw, P))
assert e_all < 1e-7 and e_open > 1e-3 and udef(fluxnorm(So, kc[:2])) < 1e-7
print(f"smooth slab E={E2} Ha: raw pp |S+S-1|={udef(sub(Sw,P)):.4f}, identity defect={identity_defect(Sw,kc):.0e}")
print(f"smooth slab stacking error: all beams={e_all:.0e}, open beams only={e_open:.4f}")
W0 = 0.1; Sab, absorbed = slab(0, 6, W0); Ua = fluxnorm(sub(Sab, P), kc[:2])
deficit = 1 - np.sum(abs(Ua[:, 0])**2)
assert abs(deficit - absorbed/kc[0].real) < 1e-7 and deficit > 1e-3
assert np.linalg.eigvalsh(np.eye(4) - dag(Ua)@Ua).min() > 0
print(f"absorbing slab W0={W0} Ha: flux deficit={deficit:.6f}, 2 int W|psi|^2/k={absorbed/kc[0].real:.6f}")
print("verified")
```

Running it gives:

```
a=5.0 bohr, A=25.0 bohr^2, d=3.0 bohr, delta=1.2 rad, kpar=[0.4 0.1] 1/bohr
E=0.5 Ha = 13.606 eV, q=1.0000, 2pi/a=1.2566 1/bohr
beam (0, 0): k=0.9110+0.0000j 1/bohr, |exp(ikd)|=1.0000
beam (-1, 0): k=0.5061+0.0000j 1/bohr, |exp(ikd)|=1.0000
beam (0, -1): k=0.0000+0.7056j 1/bohr, |exp(ikd)|=0.1204
beam (0, 1): k=0.0000+1.0002j 1/bohr, |exp(ikd)|=0.0498
beam (-1, -1): k=0.0000+1.0352j 1/bohr, |exp(ikd)|=0.0448
beam (-1, 1): k=0.0000+1.2547j 1/bohr, |exp(ikd)|=0.0232
beam (1, 0): k=0.0000+1.3246j 1/bohr, |exp(ikd)|=0.0188
D=-0.35979-0.22757j 1/bohr, q cot(delta)=0.38878 1/bohr
(2pi/A) sum_p 1/k=0.77243 1/bohr, tau=0.64699+0.66761j bohr, |tau|=0.92968 bohr
incident beam 0: raw |r_0i|^2=0.06578 |r_1i|^2=0.21311 |t_0i|^2=0.69743 |t_1i|^2=0.21311
  column sum raw=1.18943, flux-weighted=1.0000000000
incident beam 1: raw |r_0i|^2=0.06578 |r_1i|^2=0.21311 |t_0i|^2=0.06578 |t_1i|^2=0.55009
  column sum raw=0.89476, flux-weighted=1.0000000000
|S+S-1| pp raw=0.5031, pp flux-normalized=3.1e-16
3 beams: |S+S-1| normalized full=3.7679, identity defect=1.4e-16
7 beams: |S+S-1| normalized full=15.5780, identity defect=3.7e-16
21 beams: |S+S-1| normalized full=47.7392, identity defect=8.2e-16
E=0.2 Ha, one open beam: raw |S+S-1|=2.2e-16
unit incident beam 0: quadrature jL=0.743255, jR=0.743255, beam formula=0.743255 a.u.
unit incident beam 2: quadrature jL=0.167788, jR=0.167788, beam formula=0.167788 a.u.
evanescent incidence: 2 kappa Im r_ee=0.335577 a.u.
G12=-0.52855-0.22717j, open part=-0.60545-0.22717j, evanescent part=0.07691 1/bohr
bilayer direct KKR: Tr t+t=1.19181898, T(beam 0)=0.543042
N=2: Tr t+t=1.12986787, T0=0.520692, |dS|=1.5e-01, |U+U-1|=4e-16, next exp(-kappa d)=1.2e-01
N=3: Tr t+t=1.16350139, T0=0.532543, |dS|=6.5e-02, |U+U-1|=2e-16, next exp(-kappa d)=5.0e-02
N=5: Tr t+t=1.18282836, T0=0.539662, |dS|=2.0e-02, |U+U-1|=1e-15, next exp(-kappa d)=2.3e-02
N=7: Tr t+t=1.18976363, T0=0.542266, |dS|=4.6e-03, |U+U-1|=6e-16, next exp(-kappa d)=5.2e-03
N=13: Tr t+t=1.19154930, T0=0.542940, |dS|=6.0e-04, |U+U-1|=6e-16, next exp(-kappa d)=8.5e-04
N=29: Tr t+t=1.19181446, T0=0.543041, |dS|=1.0e-05, |U+U-1|=8e-16, next exp(-kappa d)=1.3e-05
N=60: Tr t+t=1.19181895, T0=0.543042, |dS|=5.9e-08, |U+U-1|=6e-16, next exp(-kappa d)=7.8e-08
gap current, beam 0 in: open=0.488456, evanescent=0.006279, transmitted=0.494735 a.u.
d=20.0 bohr: |dS| raw pp=7.4660e-07, leading formula=7.4445e-07
fitted decay rate (d=8..28 bohr)=0.7138, kappa_min=0.7056 1/bohr
smooth slab E=1.0 Ha: raw pp |S+S-1|=0.0814, identity defect=4e-10
smooth slab stacking error: all beams=3e-10, open beams only=0.1604
absorbing slab W0=0.1 Ha: flux deficit=0.088926, 2 int W|psi|^2/k=0.088926
verified
```
